# Multiphonon Capture with a Separate, Undisplaced Promoting Mode

## Energy shared between promoting and accepting modes

A vibration that drives the capture of an electron through a coupling linear in its coordinate, and is itself left unchanged by the capture, gains or loses one quantum in the process. If that quantum is left out of the energy balance, the lattice modes that absorb the rest are asked to take the wrong amount. In the example below this mistake makes the capture rate 27% too low relative to the correct rate of the same model, although the thermal strength of the driving vibration is right. The remedy is to evaluate the line shape of the absorbing modes at two energies, one for emission and one for absorption of the driving quantum.

### Model and golden rule

An electron goes from a band state $i$ to a trap state $f$. Let $D>0$ be the energy between the lowest vibrational level of $i$ and that of $f$. The **promoting mode** has quantum $w$ (an energy) and ladder operators $a,a^\dagger$. The **accepting modes** change their equilibrium positions on capture and so can take up many quanta. With energies measured from the lowest level of $i$,

$$H_i=w\,a^\dagger a+h_i,\qquad H_f=-D+w\,a^\dagger a+h_f, \tag{1}$$

where $h_i$ and $h_f$ act on the accepting modes alone and have lowest eigenvalue zero. Equation (1) contains three assumptions: the promoting mode has the same equilibrium position in both states, the same frequency in both, and no mixing with the accepting modes. The coupling is

$$V=g\,q,\qquad q=a+a^\dagger, \tag{2}$$

with $g$ an energy independent of the accepting coordinates. The vibrations are initially thermal, with $\beta=1/k_{\rm B}T$.

For a start in one vibrational level, the first-order amplitude of a final level is

$$c_f(t)=-\frac{i}{\hbar}V_{fi}\int_0^t e^{i\Delta t'/\hbar}dt',\qquad |c_f|^2=|V_{fi}|^2\,\frac{4\sin^2(\Delta t/2\hbar)}{\Delta^2}, \tag{3}$$

where $\Delta$ is the final minus the initial total energy. With $x=\Delta t/2\hbar$, the area of the last fraction over $\Delta$ is $(2t/\hbar)\int dx\,\sin^2x/x^2=2\pi t/\hbar$. Once $t$ is long compared with $\hbar$ divided by the width of the final spectrum, the fraction acts as $(2\pi t/\hbar)\,\delta(\Delta)$. Dividing by $t$ and averaging over initial levels gives

$$k=\frac{2\pi}{\hbar}\sum_{i,f}P_i|V_{fi}|^2\,\delta(D+\varepsilon_i-\varepsilon_f), \tag{4}$$

where $\varepsilon_i,\varepsilon_f$ are vibrational energies above the respective lowest levels. First order also requires $kt\ll1$, so a usable time window exists if $\hbar k$ is much smaller than the line width.

### The two channels

By (1), the vibrational states are products. Write the initial one as $|m\rangle|\alpha\rangle$ and the final one as $|m'\rangle|\tilde\beta\rangle$, where $|\alpha\rangle$ and $|\tilde\beta\rangle$ are eigenstates of $h_i$ and $h_f$ with energies $e_\alpha$ and $\tilde e_\beta$. The number states $|m\rangle$ are the same set before and after capture, because the promoting mode is unchanged. Hence

$$|V_{fi}|^2=g^2\,|\langle m'|q|m\rangle|^2\,|\langle\tilde\beta|\alpha\rangle|^2,\qquad \varepsilon_f-\varepsilon_i=(m'-m)w+\tilde e_\beta-e_\alpha. \tag{5}$$

From $a^\dagger|m\rangle=\sqrt{m+1}\,|m+1\rangle$ and $a|m\rangle=\sqrt m\,|m-1\rangle$,

$$|\langle m'|q|m\rangle|^2=(m+1)\,\delta_{m',m+1}+m\,\delta_{m',m-1}. \tag{6}$$

Define the accepting line shape as the thermal probability density for the accepting modes to take up energy $E$ through their overlaps:

$$F(E)=\sum_{\alpha\beta}P_\alpha|\langle\tilde\beta|\alpha\rangle|^2\,\delta(E-\tilde e_\beta+e_\alpha). \tag{7}$$

Completeness of the $|\tilde\beta\rangle$ gives $\int F\,dE=1$. Insert (5) and (6) into (4). For $m'=m+1$ the delta function is $\delta(D-w-\tilde e_\beta+e_\alpha)$, and the accepting sum is $F(D-w)$. For $m'=m-1$ it is $F(D+w)$. Neither depends on $m$, so the promoting average acts on the weights alone. With

$$n=\sum_m P_m m=\frac{1}{e^{\beta w}-1}, \tag{8}$$

the result is

$$k=\frac{2\pi g^2}{\hbar}R(D),\qquad R(D)=(n+1)F(D-w)+nF(D+w). \tag{9}$$

The first term is emission: the promoting mode keeps $w$, and the accepting modes need take only $D-w$. The second is absorption: the promoting mode gives up $w$, which the accepting modes must take in addition to $D$. The 1 in $n+1$ is the zero-point contribution, which permits emission at zero temperature.

A coupling through the momentum, $V=g\,i(a^\dagger-a)$, changes only the phases of the elements in (6). Their squares, and therefore (9), stay the same.

### The same result in time

Using $\delta(E)=\int dt\,e^{iEt/\hbar}/2\pi\hbar$ in (4) turns the rate into

$$k=\frac{g^2}{\hbar^2}\int_{-\infty}^{\infty}dt\,e^{iDt/\hbar}\,C(t)\,G(t),\qquad G(t)=\left\langle e^{ih_it/\hbar}e^{-ih_ft/\hbar}\right\rangle, \tag{10}$$

with $C(t)=\langle q(t)q(0)\rangle$. Since $q(t)=a\,e^{-iwt/\hbar}+a^\dagger e^{iwt/\hbar}$, $\langle aa^\dagger\rangle=n+1$, $\langle a^\dagger a\rangle=n$, and $\langle aa\rangle=\langle a^\dagger a^\dagger\rangle=0$,

$$C(t)=(n+1)e^{-iwt/\hbar}+n\,e^{iwt/\hbar}. \tag{11}$$

The transform of $G$ alone is $F(E)=\int dt\,e^{iEt/\hbar}G(t)/2\pi\hbar$. Each exponential in (11) shifts its argument by $\mp w$, which gives (9) again.

### An explicit accepting line shape

Take one accepting mode of quantum $W$, operators $b,b^\dagger$, and Huang–Rhys factor $S$:

$$h_i=W b^\dagger b,\qquad h_f=W(b^\dagger+\sqrt S)(b+\sqrt S)=U^\dagger h_iU,\qquad U=e^{\sqrt S(b^\dagger-b)}. \tag{12}$$

The last form holds because $U^\dagger bU=b+\sqrt S$. With $\tau=Wt/\hbar$, $G$ becomes $\langle e^Ae^B\rangle$, where

$$A=-\sqrt S\,(b^\dagger e^{i\tau}-b\,e^{-i\tau}),\qquad B=\sqrt S\,(b^\dagger-b). \tag{13}$$

Their commutator is the number $[A,B]=-S(e^{i\tau}-e^{-i\tau})=-2iS\sin\tau$, so $e^Ae^B=e^{A+B}e^{-iS\sin\tau}$. The sum is $A+B=zb^\dagger-z^*b$ with $z=\sqrt S(1-e^{i\tau})$ and $|z|^2=2S(1-\cos\tau)$.

For the thermal average, put the operators in normal order: $e^{zb^\dagger-z^*b}=e^{-|z|^2/2}e^{zb^\dagger}e^{-z^*b}$. Only equal powers of $b^\dagger$ and $b$ survive. With $y=e^{-\beta W}$ and $N=y/(1-y)$,

$$\langle b^{\dagger j}b^j\rangle=(1-y)\sum_{m\ge j}\frac{m!}{(m-j)!}\,y^m=j!\,N^j. \tag{14}$$

The series $\sum_j(-|z|^2)^jj!N^j/(j!)^2$ sums to $e^{-N|z|^2}$. Altogether

$$\begin{aligned}G(t)&=\exp[-S(2N+1)(1-\cos\tau)-iS\sin\tau]\\&=\exp[-S(2N+1)+S(N+1)e^{-i\tau}+SNe^{i\tau}].\end{aligned} \tag{15}$$

To read off the lines, note that $\sqrt{(N+1)/N}=e^{\beta W/2}$ and $2\sqrt{N(N+1)}=1/\sinh(\beta W/2)$. The generating function $e^{(x/2)(s+1/s)}=\sum_pI_p(x)s^p$, with $s=e^{\beta W/2}e^{-i\tau}$, then gives lines at $E=pW$ of weight

$$A_p=e^{-S(2N+1)}\,e^{p\beta W/2}\,I_p\!\left(\frac{S}{\sinh(\beta W/2)}\right). \tag{16}$$

Soft modes broaden these lines. Each soft mode $j$, of quantum $W_j$ and factor $S_j$, contributes a factor (15). If $W_j\ll k_{\rm B}T$, and $G$ decays before $\tau_j=W_jt/\hbar$ becomes appreciable, then $2N_j+1\simeq2k_{\rm B}T/W_j$, $1-\cos\tau_j\simeq\tau_j^2/2$ and $\sin\tau_j\simeq\tau_j$. With $L=\sum_jS_jW_j$, the product of these factors is $\exp(-iLt/\hbar-Lk_{\rm B}Tt^2/\hbar^2)$. Its transform is a Gaussian of mean $L$ and variance $2Lk_{\rm B}T$, so

$$F(E)=\sum_pA_p\,\gamma(E-pW),\qquad \gamma(E)=\frac{e^{-(E-L)^2/4Lk_{\rm B}T}}{\sqrt{4\pi Lk_{\rm B}T}}. \tag{17}$$

The mean of $F$ is $i\hbar\,G'(0)=SW+L$, the total relaxation energy.

### Limits and detailed balance

At low temperature $n\to0$ and $R\to F(D-w)$: emission alone remains. In this limit $F$ must be built from (15) for every mode, because the Gaussian in (17) requires soft quanta well below $k_{\rm B}T$. For a small quantum, expand $F(D\mp w)$ to second order:

$$R\simeq(2n+1)\left[F(D)+\tfrac12w^2F''(D)\right]-wF'(D). \tag{18}$$

The first-derivative terms carry $-(n+1)w+nw=-w$, so that correction does not grow with $n$. Relative to $(2n+1)F(D)$ it fades as the promoting mode becomes hot. Its sign is opposite to that of the slope of $F$. Where $F$ falls with energy, the unshifted form $(2n+1)F(D)$ is too small at this order; where $F$ rises, it is too large. At a maximum of $F$ the first-order error vanishes.

The line shape (17) obeys $F(-E)=e^{-\beta E}F(E)$. Indeed $A_{-p}=e^{-p\beta W}A_p$, because $I_{-p}=I_p$, and $\gamma(-E)=e^{-\beta E}\gamma(E)$, because $(E+L)^2-(E-L)^2=4EL$. Applying both to each term of the sum gives the relation. The reverse transition releases $-D$; its line shape is the same $F$, since the displacement merely changes sign. Its bracket is therefore

$$\begin{aligned}R(-D)&=(n+1)e^{-\beta(D+w)}F(D+w)+n\,e^{-\beta(D-w)}F(D-w)\\&=e^{-\beta D}R(D),\end{aligned} \tag{19}$$

by $(n+1)e^{-\beta w}=n$. Emission in one direction is balanced by absorption in the other. The unshifted form also satisfies detailed balance, so detailed balance cannot reveal its error.

### When the split fails or is incomplete

If the promoting mode is displaced or changes frequency, the number states before and after capture differ. Equation (6) then no longer holds, and other changes of quantum number appear.

Additional couplings are a separate matter. Let $V=g\,q+V'$, with $V'$ a constant or a function of accepting coordinates. $V'$ leaves $m$ unchanged, while $q$ changes it by one. They reach different final states, so their rates add without a cross term.

The rate from an accepting mode that itself promotes, $V'=g(b+b^\dagger)$, follows from (12). Since $h_f-h_i=W\sqrt S\,(b+b^\dagger)+SW$, taking the matrix element between $\langle\tilde\beta|$ and $|\alpha\rangle$ gives

$$\langle\tilde\beta|b+b^\dagger|\alpha\rangle=\frac{p-S}{\sqrt S}\,\langle\tilde\beta|\alpha\rangle,\qquad pW=\tilde e_\beta-e_\alpha. \tag{20}$$

Each line of $F(D)$ is multiplied by $(p-S)^2/S$. This contribution is large when capture needs many more quanta than $S$. It is not of the form (9).

### Worked example

The parameters are round values: $D=1.00$ eV, $W=0.10$ eV, $S=4$, $L=0.10$ eV and $w=0.05$ eV. The coupling is $g=10$ meV for one band electron normalized in 1 nm³. At 300 K, $k_{\rm B}T=0.02585$ eV and $n=0.169$. The mean of $F$ is 0.50 eV, so $D$ lies on its falling side. The line shape gives

$$F(D-w)=0.2387,\quad F(D)=0.1620,\quad F(D+w)=0.1072\ \text{eV}^{-1}. \tag{21}$$

The bracket in (9) is therefore

$$R=1.169\times0.2387+0.169\times0.1072=0.2790+0.0181=0.2971\ \text{eV}^{-1}. \tag{22}$$

Absorption supplies 6.1% of the rate. Its weight is small, and it also samples a lower part of $F$. The unshifted form gives $1.338\times0.1620=0.2168$ eV⁻¹, or 0.73 of the correct value. Replacing the derivatives in (18) by central differences of the values (21) splits the missing 0.0803 eV⁻¹ into 0.0657 from the slope and 0.0146 from the curvature.

With $2\pi g^2/\hbar=9.546\times10^{11}$ eV/s, the rate is $k=2.84\times10^{11}$ s⁻¹. Because $g^2$ varies inversely with the normalization volume, the product of $k$ and that volume is a capture coefficient independent of it:

$$C=2.84\times10^{11}\ \text{s}^{-1}\times10^{-21}\ \text{cm}^3=2.8\times10^{-10}\ \text{cm}^3/\text{s}. \tag{23}$$

At 358 K and 450 K, with all other parameters fixed, $C$ is $3.3\times10^{-10}$ and $4.1\times10^{-10}$ cm³/s. From 300 to 450 K it grows by a factor 1.46. The factor $2n+1$ grows by 1.32; the remaining 1.11 is the product of two opposing changes. The weighting shifts towards the smaller value $F(D+w)$, which gives 0.95, and the thermal change of $F$ gives 1.17. The absorption share reaches 11.7%.

As a test of (9), the trap-state vibrations were diagonalized in a basis of 14 promoting and 50 accepting number states, and (4) was summed directly with the Gaussian (17) for the soft modes. At 300 and 450 K, for $D=0.4$, 1.0 and 1.2 eV, the largest relative difference was $5.3\times10^{-7}$. The ratio of $\hbar k$ to the soft-mode line width, 0.0026, supports the use of first order.

### What the example leaves out

The following factors apply at 300 K, each with the other settings held fixed.

**Vibrations.** Giving the promoting mode a Huang–Rhys factor of 0.1 multiplies the rate by 1.06. Softening it by 10% in the trap state, at the same $D$, gives 0.95. Treating the soft modes as quantum modes with their relaxation energy spread uniformly over 5–20 meV changes the rate by 0.3%; other smooth distributions over this band give 0.2–0.4%. An accepting mode that promotes with the same $g$ is far more important: it adds 2.9 times the rate (9). Relative to $F(D)$, this is a mean factor $(p-S)^2/S$ of $2.934\times0.2971/0.1620=5.4$, or a root-mean-square $|p-S|$ of 4.6, as (20) leads one to expect for a 1 eV release.

**Kinetic energy.** An electron of kinetic energy $\epsilon$ releases $D+\epsilon$. A Maxwell average at constant $g$ multiplies $C$ by 0.76, to $2.2\times10^{-10}$ cm³/s. The values (21) explain the size: $F$ falls at about $\ln(0.2387/0.1072)/0.10=8.0$ per eV, and averaging $e^{-8.0\epsilon}$ with $\epsilon$ in eV gives $(1+8.0\times0.02585)^{-3/2}=0.75$.

**Attraction.** A trap of charge $+1$ raises the electron density at its centre. The standard Coulomb-wave factor is $v/(1-e^{-v})$, with $v=2\pi\sqrt{E_{\rm R}/\epsilon}$ and $E_{\rm R}$ the hydrogen Rydberg energy times the relative mass over the squared permittivity. For permittivity 100 and mass 1.0, its thermal average over unbound electrons is 2.1; electrons in shallow bound Coulomb states are not counted and would add about 0.2. The factor depends strongly on the permittivity: at 40 it is 4.2, and the bound states would add about as much again.

**Field.** In a field $\mathcal E$, an electron can tunnel to the trap at an energy $uk_{\rm B}T$ below the local band edge. Twice the integral of the decay constant $\sqrt{2m_*(uk_{\rm B}T-e\mathcal Ex)}/\hbar$ over the triangular barrier gives the exponent in

$$\frac{C(\mathcal E)}{C(0)}\approx1+\int_0^{\beta D}\!du\,\exp\!\left[u-\frac{4\sqrt{2m_*}\,(uk_{\rm B}T)^{3/2}}{3\hbar e\mathcal E}\right]\frac{R(D-uk_{\rm B}T)}{R(D)}. \tag{24}$$

This is an estimate, not a derived rate. It keeps only the exponential of the tunnelling density and sets its prefactor to one, which can overstate the effect considerably, at low fields too. The factor $e^u$ assumes Boltzmann statistics and a quasi-Fermi level that is constant along the field. For mass 1.0, (24) gives 1.1 at 0.01 MV/cm, 1.7 at 0.1 MV/cm and about 150 at 1 MV/cm; for mass 0.6 the last figure is about 1000. These are large overestimates. The exact density of states in a uniform field, built from Airy functions and used with the same Boltzmann weight and the same $R$, gives factors of 1.0003, 1.03 and 19 for mass 1.0, and about 110 for mass 0.6 at 1 MV/cm. These factors compare rates at the same distance of the quasi-Fermi level from the local band edge. They therefore include the growth of the local electron density with field, which is a factor 6.3 within the 19. For masses 0.6 to 1.0 the field effect is 3–5% at 0.1 MV/cm; it grows for lighter electrons, to 11% at mass 0.3. At an electron density of $10^{18}$ cm⁻³, 4% of the band density of states, the Boltzmann factor fails beyond $u\approx\ln(1/0.04)=3.2$. With Fermi occupation, and the quasi-Fermi level kept at the same distance below the local band edge, the exact-density factor for mass 1.0 falls from 19 to about 5. The figures at 1 MV/cm are thus a warning that the zero-field coefficient may fail there, not a reliable replacement for it.

### Relation to TiO₂ memory layers

The chosen trap depth and accepting quantum are in the rough range for oxygen-vacancy levels and the highest polar phonons of TiO₂, and a static permittivity near 100 is a rough value for rutile; thin films can have less. The values of $S$, $L$, $w$ and $g$ are choices, not computed or measured properties of a defect. Since $C$ scales as $g^2$, its absolute size is no prediction for the material. Resistive switching involves fields of roughly 1 MV/cm, where the exact-density factors above (for mass 1.0, about 3 per local electron with Boltzmann occupation and below 2 with Fermi occupation) warn that the zero-field coefficient may fail, so the example is meant for low-field capture only. Electrons in TiO₂ can also localize as small polarons. The band-state picture then fails, by an amount not estimated here.

## Computed values

```
INPUT (round values, rough regime of a deep trap in TiO2)
released energy D = 1.00 eV
accepting quantum W = 0.10 eV, Huang-Rhys factor S = 4.0
soft-mode relaxation energy L = 0.10 eV
promoting quantum w = 0.05 eV
coupling g = 10.0 meV in volume 1.0 nm^3
AT 300 K
kT = 0.02585 eV
promoting occupation n = 0.16898, accepting N = 0.02134
mean of F = 0.5000 eV
soft-mode line width (standard deviation) = 0.0719 eV
F(D-w) = 2.38694e-01 per eV
F(D)   = 1.62037e-01 per eV
F(D+w) = 1.07226e-01 per eV
(n+1)F(D-w) = 2.79029e-01 per eV
n F(D+w)    = 1.81194e-02 per eV
bracket     = 2.97149e-01 per eV
unshifted (2n+1)F(D) = 2.16801e-01 per eV
unshifted / split = 0.7296
prefactor 2 pi g^2/hbar = 9.5458e+11 eV/s
TEMPERATURE: T(K), n, absorption share, k(1/s), C(cm^3/s)
300  0.1690  0.0610  2.8365e+11  2.8365e-10
358  0.2465  0.0833  3.2726e+11  3.2726e-10
450  0.3801  0.1166  4.1321e+11  4.1321e-10
CHECKS
largest relative gap, state sum vs split = 5.3e-07
ladder survival = 0.2856, golden rule = 0.2846
reverse/forward = 1.5876e-17, exp(-D/kT) = 1.5876e-17
NEGLECTED EFFECTS AT 300 K (factor on the rate unless stated)
promoting mode displaced, factor 0.1: 1.0620
promoting mode 10% softer in trap: 0.9497
accepting mode promotes with same g, added rate/base: 2.934
soft modes quantum, band 5-20 meV: 1.0030
thermal kinetic energy of electron: 0.7586
attraction, charge +1, eps_r 100, mass 1.0: 2.077
tunnelling, upper estimate, 0.01 MV/cm, mass 1.0: 1.11
tunnelling, upper estimate, 0.1 MV/cm, mass 1.0: 1.71
tunnelling, upper estimate, 0.1 MV/cm, mass 0.6: 1.93
tunnelling, upper estimate, 1.0 MV/cm, mass 1.0: 154
tunnelling, upper estimate, 1.0 MV/cm, mass 0.6: 1.05e+03
band density of states Nc = 2.509e+19 cm^-3
degeneracy ratio at 1e+18 cm^-3 = 0.0398
hbar k / line width = 2.60e-03
```
